# When an amphoteric dangling bond shows two charging peaks

## One maximum or two

At 300 K, consider a dangling bond whose second electron costs 40 meV more than its first. The derivative of its mean occupation with respect to the Fermi level has two maxima, 35 meV apart. If the extra cost is lowered to 20 meV, with the temperature held fixed, there is one maximum. Yet in both cases the second electron costs more than the first, and at zero temperature both bonds would take up their electrons in two separate steps. A positive extra cost is therefore not enough to give two peaks at a finite temperature. The dividing value at 300 K is 35.8 meV, and the task is to find where it comes from.

A dangling bond is an orbital on an atom that lacks one of its bonding partners. It can hold zero, one or two electrons. On a silicon atom the three cases carry the charges $+1$, $0$ and $-1$ in units of the elementary charge, and are written D$^+$, D$^0$ and D$^-$. The defect is called amphoteric because it can give up an electron, as a donor does, or accept one, as an acceptor does. Let $N$ be the number of electrons in the orbital, and take the energies of the three charge states to be

$$
E_0 = 0, \qquad E_1 = e, \qquad E_2 = 2e + U .
$$

The first electron costs $e$ and the second costs $E_2 - E_1 = e + U$. The difference between these two costs is

$$
(E_2 - E_1) - (E_1 - E_0) = E_2 + E_0 - 2E_1 = U ,
$$

which is the effective correlation energy. The atoms around the defect are allowed to relax in each charge state, and the energy gained in this way is included in $E_0$, $E_1$ and $E_2$. Coulomb repulsion makes $U$ larger and relaxation can make it smaller, so $U$ may have either sign.

The defect exchanges electrons with a large reservoir, the silicon crystal, at temperature $T$ and Fermi level $\mu$. Both $\mu$ and $e$ are measured from the same origin, the valence band edge at the place where the defect sits. The defects are taken to be identical and independent of one another, the quantities $e$ and $U$ do not depend on $\mu$, and there are no excited states within reach of the thermal energy $kT$. There is no magnetic field, so the single electron of D$^0$ has two spin states of equal energy. The states D$^+$ and D$^-$ have one spin state each, since the orbital is empty in the first and holds a pair of opposite spins in the second.

In equilibrium with such a reservoir, a microstate with $N$ electrons and energy $E$ has a probability proportional to $\exp[(N\mu - E)/kT]$. There are four microstates, and their weights add up to

$$
Z = 1 + 2x + w x^2, \qquad x = e^{(\mu - e)/kT}, \qquad w = e^{-U/kT} .
$$

The factor 2 in the middle term counts the two spin states. The last term follows from $2\mu - E_2 = 2(\mu - e) - U$. The mean occupation weights each term by its number of electrons:

$$
n = \frac{2x + 2w x^2}{Z} = \frac{x}{Z}\frac{dZ}{dx} .
$$

The quantity of interest is $dn/d\mu$, called the response below. It has a direct statistical meaning. Because $dx/d\mu = x/kT$, we have $kT\, dn/d\mu = x\, dn/dx$. The operation $x\, d/dx$ multiplies a term proportional to $x^N$ by $N$. Acting on the numerator of $n$, it gives $Z\langle N^2\rangle$, and acting on $Z$ it gives $Z n$. The quotient rule then yields

$$
kT \frac{dn}{d\mu} = \frac{Z \langle N^2\rangle}{Z} - \frac{(Zn)(Zn)}{Z^2} = \langle N^2\rangle - n^2 .
$$

The response multiplied by $kT$ is the variance of the electron number. It is positive, and it is large where the defect fluctuates strongly between charge states.

The shape of the curve is easier to see from its centre of symmetry. The weights of D$^+$ and D$^-$ are equal when $w x^2 = 1$, that is, when $\mu = e + U/2$. We measure the Fermi level from this point in units of $kT$, and introduce one parameter for the strength of the correlation:

$$
y = \frac{\mu - e - U/2}{kT}, \qquad a = e^{U/2kT} .
$$

Since $\mu - e = U/2 + kT\,y$, these definitions give $x = a e^{y}$ and $w = a^{-2}$. The sum becomes

$$
Z = 1 + 2a e^{y} + e^{2y} = e^{y}\left(e^{-y} + 2a + e^{y}\right) = 2e^{y}(\cosh y + a) .
$$

At fixed temperature and fixed $U$ the parameter $a$ is constant, so $x\, d/dx$ is the same as $d/dy$. The occupation is then the derivative of the logarithm of $Z$:

$$
n = \frac{d}{dy}\left[\ln 2 + y + \ln(\cosh y + a)\right] = 1 + \frac{\sinh y}{\cosh y + a} .
$$

This runs from 0 far below the centre to 2 far above it, and equals 1 at the centre. Differentiating once more,

$$
kT\frac{dn}{d\mu} = \frac{dn}{dy} = \frac{\cosh y\,(\cosh y + a) - \sinh^2 y}{(\cosh y + a)^2} .
$$

With $\cosh^2 y - \sinh^2 y = 1$ the numerator reduces to $1 + a\cosh y$. The response therefore depends on $y$ through $c = \cosh y$ alone:

$$
kT\frac{dn}{d\mu} = F(c) = \frac{1 + ac}{(a + c)^2}, \qquad c = \cosh y \ge 1 .
$$

The number of maxima can now be found from the sign of one derivative. The quotient rule, followed by division of numerator and denominator by $a + c$, gives

$$
F'(c) = \frac{a(a+c) - 2(1+ac)}{(a+c)^3} = \frac{a^2 - 2 - ac}{(a+c)^3} .
$$

The denominator is positive. The numerator falls steadily as $c$ grows and vanishes at the single point

$$
c^* = a - \frac{2}{a} .
$$

This point matters if it lies in the accessible range $c > 1$. To see when it does, subtract 1 and factorize:

$$
c^* - 1 = \frac{a^2 - a - 2}{a} = \frac{(a-2)(a+1)}{a} .
$$

Since $a$ is positive, $c^*$ exceeds 1 when $a > 2$ and not otherwise.

Suppose first that $a > 2$. As $y$ moves away from zero in either direction, $c$ grows from 1. The function $F$ rises until $c$ reaches $c^*$ and falls from there on. The response then has a minimum at the centre and two equal maxima, one on each side. Suppose instead that $a \le 2$. Then $F'(c)$ is negative for every $c > 1$, and the response falls on both sides of the centre, where it has its one maximum. Because the argument covers all values of $c$, it settles the number of maxima on the whole axis and not just the curvature at the centre. The condition $a > 2$ reads $e^{U/2kT} > 2$, and taking logarithms gives

$$
U > U_c = 2kT\ln 2 .
$$

At 300 K the thermal energy is $kT = 25.85$ meV, and $U_c = 2 \times 25.85 \times 0.6931 = 35.8$ meV. For all smaller $U$, including $U = 0$ and negative values, there is a single peak.

The positions and heights follow from the same function. The maxima lie at $y = \pm y^*$ with $\cosh y^* = c^*$. At that point $1 + ac^* = a^2 - 1$ and $a + c^* = 2(a^2-1)/a$, so

$$
y^* = \operatorname{arccosh}\left(a - \frac{2}{a}\right), \qquad F(c^*) = \frac{a^2}{4(a^2 - 1)} .
$$

At the centre $F(1) = (1+a)/(1+a)^2 = 1/(1+a)$. For $U = 40$ meV we have $U/kT = 1.547$, hence $a = 2.168$ and $c^* = 1.245$. This gives $y^* = 0.686$ and a separation of $2kT\,y^* = 35.5$ meV. The following values are all for 300 K, and the heights are those of $kT\,dn/d\mu$.

| $U$ (meV) | Maxima | Separation (meV) | Centre | Peak |
|---:|---:|---:|---:|---:|
| −50 | 1 | – | 0.725 | 0.725 |
| 0 | 1 | – | 0.500 | 0.500 |
| 20 | 1 | – | 0.404 | 0.404 |
| 40 | 2 | 35.5 | 0.316 | 0.318 |
| 100 | 2 | 133.3 | 0.126 | 0.255 |
| 200 | 2 | 235.8 | 0.020 | 0.250 |

At 40 meV the peaks stand less than one per cent above the valley between them. The threshold marks where a second maximum first exists, which is not where it becomes easy to see. A more practical mark is the value of $U$ at which the valley has half the height of the peaks. The ratio of valley to peak is

$$
\frac{F(1)}{F(c^*)} = \frac{4(a^2-1)}{a^2(1+a)} = \frac{4(a-1)}{a^2} .
$$

Setting this equal to one half gives $a^2 - 8a + 8 = 0$, with roots $4 \pm 2\sqrt{2}$. The smaller root is below 2, where there is no valley, so $a = 4 + 2\sqrt{2}$ and $U = 2kT\ln a = 3.84\,kT$. At 300 K this is 99 meV, nearly three times the threshold.

The threshold can also be stated in terms of the populations. The probability of D$^0$ is $2x/Z = a/(a + \cosh y)$, which is $a/(1+a)$ at the centre. There $n = 1$, so the neutral state contributes nothing to the variance, while each charged state differs from the mean by one electron. The variance at the centre is thus the probability of being charged, $1/(1+a)$. At $U = 0$ this is one half, because the two spin orbitals then fill independently and each contributes a variance of one quarter. At the threshold it has dropped to one third. A central minimum exists, in this model, when the bond at the centre is neutral with a probability above two thirds.

At the threshold itself the top of the peak is unusually flat. With $a = 2$ and $c = 1 + \delta$,

$$
\frac13 - F = \frac13 - \frac{3 + 2\delta}{(3+\delta)^2} = \frac{(3+\delta)^2 - 9 - 6\delta}{3(3+\delta)^2} = \frac{\delta^2}{3(3+\delta)^2} .
$$

For small $y$ we have $\delta \approx y^2/2$, and the drop from the top is $y^4/108$ to leading order. The quadratic term is absent. Just above the threshold, $a = 2e^{(U-U_c)/2kT} \approx 2 + (U-U_c)/kT$, and the factor $(a+1)/a$ is close to $3/2$. Equating $c^* - 1$ to $y^{*2}/2$ then gives

$$
y^* \approx \sqrt{\frac{3(U - U_c)}{kT}} .
$$

The peaks separate as a square root, quickly at first. This is why a bond only 4 meV above the threshold already has peaks 35 meV apart.

## Levels, spin and a silicon interface

The first half treated a dangling bond with zero, one or two electrons and energies $0$, $e$ and $2e + U$, in equilibrium at Fermi level $\mu$ and temperature $T$. With $y = (\mu - e - U/2)/kT$ and $a = e^{U/2kT}$, the sum over microstates is $Z = 1 + 2ae^{y} + e^{2y}$ and the mean occupation is $n = d\ln Z/dy$. The response $dn/d\mu$ has two maxima if $a > 2$, that is, if $U > 2kT\ln 2$, and one maximum otherwise. The two maxima lie at $y = \pm\operatorname{arccosh}(a - 2/a)$, their height is $a^2/[4(a^2-1)]$ in units of $1/kT$, and the height at the centre is $1/(1+a)$ in the same units.

When $U$ is many times $kT$, the peaks become ordinary one-electron transitions. To find their separation, write $\operatorname{arccosh} c = \ln(c + \sqrt{c^2-1})$. For large $c$ the square root is close to $c - 1/(2c)$, so $\operatorname{arccosh} c \approx \ln 2c - 1/(4c^2)$. With $c = a - 2/a$ the first term is $\ln 2a + \ln(1 - 2/a^2) \approx \ln 2a - 2/a^2$, and the second is close to $-1/(4a^2)$. The two corrections add up to $-9/(4a^2)$. Multiplying by $2kT$, and using $2kT\ln a = U$ and $a^{-2} = e^{-U/kT}$, we obtain

$$
\Delta\mu \approx U + 2kT\ln 2 - \frac{9}{2}\,kT\,e^{-U/kT} .
$$

The peaks are thus further apart than $U$, and the excess comes from spin. D$^+$ and D$^0$ are equally probable when $1 = 2x$, with $x = e^{(\mu-e)/kT}$ as before. This happens at $\mu = e - kT\ln 2$. The two spin states favour D$^0$, so the first electron enters before the Fermi level reaches $e$. D$^0$ and D$^-$ are equally probable when $2x = x^2e^{-U/kT}$, which gives $\mu = e + U + kT\ln 2$. The same preference for D$^0$ now delays the second electron. At each of these points the electron number takes two neighbouring values with probability one half, and its variance is one quarter, which is the limiting height of the peaks.

In the opposite limit, $U$ is negative and much larger in size than $kT$. Then $a$ tends to zero and the response becomes $1/(kT\cosh^2 y)$. The neutral state is hardly ever occupied, and the two electrons enter together in one peak of height $1/kT$, four times the height of a one-electron peak.

For $U \ge 0$ there is a second way to understand the threshold. With $t = e^{y}$, the sum $Z = t^2 + 2at + 1$ is a quadratic whose roots have the product 1. When $a \ge 1$ the roots are real, and

$$
Z = (t + e^{\theta})(t + e^{-\theta}), \qquad \cosh\theta = a ,
$$

because $e^{\theta} + e^{-\theta} = 2a$. The logarithm of a product is a sum, so the occupation splits into two terms:

$$
n = \frac{t}{t + e^{\theta}} + \frac{t}{t + e^{-\theta}} = \frac{1}{1 + e^{\theta - y}} + \frac{1}{1 + e^{-\theta - y}} .
$$

These are two Fermi functions. The interacting bond has the same mean occupation as two independent one-electron levels without spin, placed at $y = \pm\theta$. They are effective levels, whose distance $2kT\theta$ depends on temperature. For $U < 0$ we have $a < 1$, the roots are complex, and no such pair of real levels exists.

The response is then a sum of two equal bells. Let $p$ be one Fermi function and $s = dp/dy = p(1-p)$ its bell. Differentiating gives $s' = s(1-2p)$, and once more

$$
s'' = s(1-2p)^2 - 2s^2 = s(1 - 4s) - 2s^2 = s(1 - 6s) .
$$

At the centre both bells have the same curvature, so the sum has a minimum there when $s < 1/6$ at a distance $\theta$ from the middle of a bell. Since $s = 1/[4\cosh^2(\theta/2)]$, this means $\cosh^2(\theta/2) > 3/2$. With $\cosh\theta = 2\cosh^2(\theta/2) - 1$ the condition becomes $\cosh\theta > 2$, which is $a > 2$ again. The two bells are resolved when the centre lies outside the inflection points of both.

The number 2 inside the logarithm depends on the spin degeneracy. If the one-electron state has $g$ microstates of equal energy instead of two, the middle term of $Z$ becomes $g\,e^{U/2kT}e^{y}$. It has the former shape $2ae^{y}$ if we set $a = (g/2)e^{U/2kT}$, and all the algebra that follows is unchanged. The condition $a > 2$ now gives

$$
U > 2kT\ln\frac{4}{g} .
$$

The threshold is $2.77\,kT$ for $g = 1$, $1.39\,kT$ for $g = 2$ and zero for $g = 4$. A larger number of neutral states stabilizes the neutral charge state and makes the two peaks easier to resolve.

The same step covers defects with internal degrees of freedom, such as vibrations. Let $Z_N$ be the sum of $e^{-E/kT}$ over all internal states with $N$ electrons, so that $Z = Z_0 + Z_1\lambda + Z_2\lambda^2$ with $\lambda = e^{\mu/kT}$. Substituting $\lambda = \sqrt{Z_0/Z_2}\,e^{y}$ gives

$$
Z = Z_0\left(1 + \frac{Z_1}{\sqrt{Z_0Z_2}}\,e^{y} + e^{2y}\right) .
$$

The middle coefficient plays the part of $2a$, and the condition for two peaks becomes $Z_1^2 > 16\,Z_0Z_2$. It holds as long as the internal states do not themselves change with $\mu$.

For a case in the regime of silicon devices, take a dangling bond at a Si/SiO$_2$ interface with $e = 0.27$ eV, $U = 0.55$ eV and a silicon gap of 1.12 eV, at 300 K and with $10^{12}$ defects per cm$^2$. Here $U/kT = 21.3$ and $a = 4.17\times10^4$. The correlation energy is 15 times the threshold, so the peaks are far apart and the large-$U$ formulas apply. With $kT\ln 2 = 0.018$ eV the lower peak lies at $0.27 - 0.018 = 0.252$ eV and the upper one at $0.82 + 0.018 = 0.838$ eV. Their separation is 0.586 eV.

Each peak has the height $1/4kT = 9.67$ eV$^{-1}$. Multiplied by the defect density, this is an interface state density of $9.7\times10^{12}$ cm$^{-2}$ eV$^{-1}$. At the centre, 0.545 eV, the response is $1/[(1+a)kT] = 9.3\times10^{-4}$ eV$^{-1}$, smaller by a factor of about ten thousand. A bond is neutral there with a probability of 0.99998, and the remainder is shared equally between D$^+$ and D$^-$. If $e$ and $U$ are held fixed, the peaks merge at $T = U/(2k\ln 2) \approx 4600$ K. This temperature is formal, since silicon melts far below it.

These parameters are rough values for the silicon dangling bond known as the P$_b$ centre. Its two charge transitions lie roughly 0.3 eV from the two band edges, and its correlation energy is roughly half an electronvolt. A density of $10^{12}$ cm$^{-2}$ is typical of an oxidized surface whose bonds have not been passivated with hydrogen. After passivation the density is lower by roughly two orders of magnitude, and the state density scales down with it. The assumption that a real interface breaks most clearly is that all defects are identical. The oxide is amorphous, so each bond has slightly different surroundings and a different $e$.

To size this effect, let $e$ have a Gaussian distribution $G$ with a standard deviation of $\sigma = 0.08$ eV, a rough value for such an interface, and keep $U$ the same for all bonds. The measured response is then the average of the single-defect response over $G$. Evaluated numerically on a fine grid of level shifts out to $7\sigma$ on either side, the peaks drop from 9.67 to 4.3 eV$^{-1}$, and the state density at the peaks becomes $4.3\times10^{12}$ cm$^{-2}$ eV$^{-1}$. The centre rises to 0.066 eV$^{-1}$, about 70 times its value without disorder. There are still two clear peaks, but their heights and widths no longer measure the temperature alone.

Disorder also moves the threshold. Let $f(v)$ be the single-defect response at a distance $v$ from its centre. Moving both derivatives of the average from $f$ onto $G$ gives the curvature at the centre of the averaged curve,

$$
\int G''(v)\,f(v)\,dv = \frac{1}{\sigma^2}\int\left(\frac{v^2}{\sigma^2} - 1\right)G(v)\,f(v)\,dv .
$$

Solving numerically for the $U$ at which this integral vanishes at 300 K gives 146 meV, four times the value of 35.8 meV for identical defects. A simple estimate shows where this number comes from. Two equal Gaussians of standard deviation $\Sigma$, centred at $\pm d$, have a curvature at the midpoint proportional to $d^2/\Sigma^2 - 1$, so they are resolved when their separation $2d$ exceeds $2\Sigma$. The thermal bell $s(y)$ has the variance

$$
\int_{-\infty}^{\infty} y^2 s\,dy = 4\int_0^\infty \frac{y\,dy}{e^{y}+1} = 4\left(1 - \frac{1}{4} + \frac{1}{9} - \dots\right) = \frac{\pi^2}{3} .
$$

The first step is an integration by parts, and the second expands the integrand in powers of $e^{-y}$. Variances add when two distributions are convolved, so $\Sigma^2 = \sigma^2 + \pi^2(kT)^2/3$. This is $0.0064 + 0.0022 = 0.0086$ eV$^2$, and $\Sigma = 0.093$ eV. With the separation $U + 2kT\ln 2$ the estimate is $U \approx 2\Sigma - 2kT\ln 2 \approx 150$ meV, close to the numerical value. For this spread of levels, disorder and not temperature sets most of the threshold. The condition $U > 2kT\ln 2$ describes a single defect or a set of identical ones.

Other neglected effects can also be sized for this example. At $10^{12}$ cm$^{-2}$ the defects would be 10 nm apart if they formed a regular square array. With the average of the relative permittivities of silicon and oxide, $(11.7 + 3.9)/2 = 7.8$, two elementary charges at this distance have an interaction energy of 18 meV. Defects at random places have closer neighbours. The mean distance to the nearest one is half as large, 5 nm, and the interaction energy there is 37 meV. Near a peak about half of the defects are charged, and many of them contribute, so the levels can shift by several tens of meV from one bond to the next. This is small beside $U$, but it is comparable with $\sigma$ and with the ideal threshold. These shifts do not simply add to $\sigma$, because the charges rearrange in equilibrium and a nearby gate screens them, so this estimate does not fix how much the width of the peaks changes, or in which direction. It does show that a bond with a small $U$ could not be treated as isolated at this density.

Vibrations change $U$ into a difference of free energies. A harmonic mode of quantum $q$ has the free energy $q/2 + kT\ln(1 - e^{-q/kT})$. If three modes stiffen from 30 to 33 meV when the bond becomes D$^-$, which is an assumed change of ten per cent, the free energy of D$^-$ rises by 8 meV at 300 K. The effective $U$ rises by the same amount, and the upper peak moves up with it. That is between one and two per cent of $U$ here.

The peaks also have to lie inside the gap to be seen. The lower one is 9.8 $kT$ above the valence band edge and the upper one is 10.9 $kT$ below the conduction band edge, so the Fermi level reaches both while the silicon at the interface is still non-degenerate.

Finally, the derivation assumes equilibrium, and the defect needs time to reach it. An electron in the upper level, at $e + U = 0.82$ eV, has to climb $1.12 - 0.82 = 0.30$ eV to the conduction band. Apart from a spin factor of order one, its emission time is roughly $e^{0.30\,\mathrm{eV}/kT}$ divided by the product of capture cross-section, thermal velocity and effective density of band states. With the rough values $10^{-15}$ cm$^2$, $10^7$ cm/s and $2.8\times10^{19}$ cm$^{-3}$ this is 0.4 µs. The lower level is 0.27 eV from the valence band and responds somewhat faster if the same rough values are used there. These times assume that electrons and holes at the interface both follow one Fermi level. In a capacitor on doped silicon one of the two peaks exchanges carriers with the minority band, which thermal generation refills far more slowly unless a contact supplies it. In n-type silicon the lower transition, 0.85 eV below the conduction band, would need about ten minutes to equilibrate through that band alone. When both bands do keep up and the bonds are identical, a measurement that modulates the Fermi level slowly on the scale of the emission time follows the equilibrium curve. One with a period comparable to the emission time does not, and it records a reduced response even where the equilibrium curve has its maximum. When the levels are spread, the deeper ones need more time: a level 0.08 eV further from the band edge emits about 20 times more slowly, and the modulation has to be slower by the same factor to follow it.
